# Thermoelectric Moments, Resonances and Energy Shifts in a Spin-Split Quantum Dot

A quantum dot sits between two metallic leads in a magnetic field. The field splits one orbital level into two spin levels, and the left lead is slightly warmer than the right. Electrons carry charge, spin and heat across the dot. Suppose the energy carried by each electron is now counted from a point 0.10 meV above the chemical potential, instead of from the chemical potential itself. The computed "heat" current changes. Does the symmetry between heating by a voltage and driving a current by a temperature difference survive?

The answer depends on what is shifted and on which forces are used. Numbers also require integrals over resonances much narrower than the thermal energy, which a quadrature can miss.

## One sharp level by hand

Let electrons cross at a single energy $\varepsilon$, with number current $J_N=a(f_L-f_R)$ from left to right. Here $a$ is a rate and $f$ the Fermi function of each lead. An electron leaving the left lead removes heat $\varepsilon-\mu_L$. Let $\Delta$ mean left minus right, and let $\mu,T$ be the mean chemical potential and temperature.

Write $f=F(u)$ with $u=(E-\mu)/k_BT$. Then $\partial u/\partial\mu=-1/k_BT$, $\partial u/\partial T=-u/T$ and $f'=\partial f/\partial E=F'/k_BT$, so

$$\frac{\partial f}{\partial\mu}=-f',\qquad \frac{\partial f}{\partial T}=-\frac{E-\mu}{T}f'.$$

To first order,

$$f_L-f_R=T(-f')\left[X_N+(E-\mu)X_Q\right],\quad X_N=\frac{\Delta\mu}{T},\quad X_Q=\frac{\Delta T}{T^2}.$$

In the heat current, $\varepsilon-\mu_L$ may be replaced by $\varepsilon-\mu$, since the difference $\Delta\mu/2$ multiplies a current that is already first order.

Set $e=(\varepsilon-\mu)/k_BT$. Measure heat in units of $k_BT$ and use $k_BTX_Q$ as its force. Apart from a common factor, the response matrix is

$$\begin{pmatrix}1&e\\e&e^2\end{pmatrix}.$$

The equal off-diagonal entries are the reciprocity. One factor $e$ is the heat carried; the other is the sensitivity of the occupation to temperature.

Now count energy from $\mu+c$, with $\bar c=c/k_BT$. The carried energy becomes $e-\bar c$, so the second row is multiplied by $(e-\bar c)/e$. With the old forces,

$$\begin{pmatrix}1&e\\e-\bar c&e(e-\bar c)\end{pmatrix},$$

which is not symmetric. But the bracket can be regrouped:

$$X_N+(E-\mu)X_Q=(X_N+cX_Q)+(E-\mu-c)X_Q.$$

With the new number force $X_N'=X_N+cX_Q$, the matrix is

$$\begin{pmatrix}1&e-\bar c\\e-\bar c&(e-\bar c)^2\end{pmatrix}.$$

Symmetry returns. For $e=1.869$ and $\bar c=1.160$, the off-diagonal pair is $(1.869,0.709)$ with the old forces and $(0.709,0.709)$ with the new.

## From one energy to a transmission function

Assume elastic, coherent transport without spin flips, and let $s$ label the spin levels. In a one-dimensional lead, $dk/2\pi$ states per unit length move with speed $dE/(\hbar\,dk)$. Their product is $dE/h$: the rate of arrival per spin is independent of the band shape. With transmission probability $\mathcal T_s(E)$,

$$J_s=\frac1h\int\mathcal T_s(f_{L,s}-f_{R,s})\,dE,$$
$$J_Q=\frac1h\sum_s\int(E-\mu_{L,s})\mathcal T_s(f_{L,s}-f_{R,s})\,dE.$$

Let $x=(E-\mu)/k_BT$. Since $-f'=w(x)/k_BT$ with $w(x)=1/[4\cosh^2(x/2)]$, linearising gives the coefficients

$$L_{n,s}=\frac Th(k_BT)^nM_{n,s},\qquad M_{n,s}=\int x^n\mathcal T_s\,w(x)\,dx.$$

For two spins, define $J_N=J_{\rm low}+J_{\rm high}$ and $J_S=J_{\rm low}-J_{\rm high}$. The matching forces are $X_N=(X_{\rm low}+X_{\rm high})/2$ and $X_S=(X_{\rm low}-X_{\rm high})/2$, because then $J_NX_N+J_SX_S=J_{\rm low}X_{\rm low}+J_{\rm high}X_{\rm high}$. With $S_n$ and $D_n$ the sum and difference of the two moments, the reduced matrix for number, spin and heat is

$$M=\begin{pmatrix}S_0&D_0&S_1\\D_0&S_0&D_1\\S_1&D_1&S_2\end{pmatrix}.$$

Each cross effect and its reverse contain the same integral. The spin labels belong to the levels at one fixed field. Symmetry at a fixed field is a property of elastic transport between two leads. In general the Onsager relation links a response at field $B$ to its reverse at $-B$, and inelastic scattering or further terminals, combined with orbital effects of the field, can make the two cross responses at one field unequal.

## The resonance

To find $\mathcal T$, attach a level $\varepsilon$ to two chains with hopping energy $-t_0$, through couplings $-t_L$ and $-t_R$. With $z=e^{ik}$ and $E=-t_0(z+1/z)$, take

$$\psi_j=z^{j+1}+rz^{-(j+1)}\ (j\le-1),\qquad \psi_j=\tau z^{j-1}\ (j\ge1),$$

and amplitude $d$ on the dot. The equations at sites $-1$, $1$ and $0$ are

$$(E+t_0/z)+r(E+t_0z)+t_Ld=0,$$
$$\tau(E+t_0z)+t_Rd=0,$$
$$(E-\varepsilon)d+t_L(1+r)+t_R\tau=0.$$

Use $E+t_0/z=-t_0z$ and $E+t_0z=-t_0/z$. The first two equations give $r=-z^2+t_Lzd/t_0$ and $\tau=t_Rzd/t_0$. Inserting them in the third,

$$d\left[E-\varepsilon+\frac{(t_L^2+t_R^2)z}{t_0}\right]=-t_L(1-z^2).$$

For a level near the centre of a wide band, $z\simeq i$ and $1-z^2\simeq2$. With $\Gamma_\alpha=2t_\alpha^2/t_0$ and $\Gamma=\Gamma_L+\Gamma_R$,

$$\mathcal T=|\tau|^2=\frac{\Gamma_L\Gamma_R}{(E-\varepsilon)^2+(\Gamma/2)^2}.$$

Exchanging left and right leaves this unchanged. A direct solution with $t_L=0.005t_0$, $t_R=0.008t_0$ and $\varepsilon=10^{-4}t_0$, at five energies within $3\Gamma$ of the level, differs from the formula by at most $1.1\times10^{-4}$ of its value.

For equal couplings the peak is 1 and, with $g=\Gamma/2k_BT$, $\mathcal T=g^2/[(x-e)^2+g^2]$. Its area is $\pi g$. If $g$ is small, the kernel is not negligible at the line and $e^2\gg g$, then $M_n\simeq\pi g\,e^nw(e)$, which is the hand calculation again. The last condition matters for $M_2$: for a level very close to $\mu$, the factor $e^2$ suppresses the line's own contribution and the Lorentzian tail, of order $g^2$, takes over.

## Adaptive quadrature with resonance edges

The kernel $w$ varies over a few units of $x$; the line varies over $g$, which may be far smaller. The following procedure treats both scales.

1. Restrict $x$ to $[-X,X]$. Since $w\le e^{-|x|}$ and $\mathcal T\le1$, the part of $M_2$ left out is at most $2(X^2+2X+2)e^{-X}$. For $X=50$ this is about $10^{-18}$.
2. Put panel edges at $0$, at each resonance $e$, and at $e\pm g,\ e\pm4g,\ e\pm16g,\dots$ inside the window.
3. On each panel, apply a ten-point Gauss rule to the whole panel (coarse) and to its two halves (fine), for all three moments.
4. Divide the coarse-fine differences by $M_0$, $\sqrt{M_0M_2}$ and $M_2$, and keep the largest for each panel. The middle scale is safe when $M_1$ vanishes by symmetry; the Cauchy–Schwarz inequality gives $|M_1|\le\sqrt{M_0M_2}$.
5. If these errors sum to no more than the tolerance $\eta$, return the fine result. Otherwise halve every panel whose error exceeds $\eta/P$, where $P$ is the number of panels, and repeat. At least one panel must qualify, since otherwise the sum could not exceed $\eta$.

The error sum is an estimate, not a bound: it cannot register a feature that no sample point sees. A broad line ($g=0.5$, $e=0$) was combined with a narrow one ($g=10^{-6}$) at 20 positions between $e=0.33$ and $2.97$, with $\eta=10^{-8}$. Starting with edges only at $-50,0,50$, the procedure stopped with an error above $10\eta$ in all 20 cases; the largest was $8\times10^{-6}$. With resonance edges the largest was $3\times10^{-14}$. These errors are relative to the scales in item 4. The method therefore needs the positions and widths of the resonances beforehand.

## A closed form for comparison

Let $z$ now denote $e+ig$. Then $\mathcal T=g\,\mathrm{Im}[1/(x-z)]$. Define

$$W(z)=\int_{-\infty}^{\infty}\frac{w(x)}{x-z}\,dx.$$

Use $x/(x-z)=1+z/(x-z)$ and $x^2/(x-z)=x+z+z^2/(x-z)$, with $\int w\,dx=1$ and $\int xw\,dx=0$. Taking imaginary parts,

$$M_0=g\,\mathrm{Im}W,\quad M_1=g\,\mathrm{Im}(zW),\quad M_2=g[g+\mathrm{Im}(z^2W)].$$

To find $W$, close the contour in the lower half-plane, which excludes $z$. Place the lower edges of successive rectangles at $-2\pi iN$. There $w$ repeats its real-axis values while $1/(x-z)$ tends to zero; the distant vertical sides vanish because $w$ decays.

The poles are $x_n=-i\pi(2n+1)$, $n=0,1,\dots$. Near one of them $F=1/(e^x+1)\simeq-1/(x-x_n)$, so $w=-F'$ has the singular part $-1/(x-x_n)^2$. The residue of $w/(x-z)$ is minus the derivative of $1/(x-z)$ at $x_n$, namely $+1/(x_n-z)^2$. The contour runs clockwise:

$$W=-2\pi i\sum_{n=0}^\infty\frac1{(x_n-z)^2}.$$

Since $x_n-z=-2\pi i(n+\tfrac12-iz/2\pi)$, its square carries the factor $-4\pi^2$, and

$$W=\frac{i}{2\pi}\,\psi_1\!\left(\frac12-\frac{iz}{2\pi}\right),\qquad \psi_1(q)=\sum_{n=0}^\infty\frac1{(n+q)^2}.$$

For five single levels with $g$ from $10^{-6}$ to 2, and $\eta=10^{-9}$, the quadrature agrees with this trigamma formula to $3\times10^{-11}$ on the same scales.

## Three different energy shifts

**A new reference for the carried energy.** Replace $J_Q$ by $J_Q'=J_Q-cJ_N$. The correct partner forces follow from entropy production. The left lead loses heat $J_Q$ and the right gains $J_Q+\Delta\mu J_N$, since its chemical potential is lower by $\Delta\mu$. To second order in the biases,

$$\dot\sigma=-\frac{J_Q}{T_L}+\frac{J_Q+\Delta\mu J_N}{T_R}\simeq J_NX_N+J_QX_Q.$$

A spin bias adds $J_SX_S$. Substituting $J_Q=J_Q'+cJ_N$ gives

$$\dot\sigma=J_N(X_N+cX_Q)+J_SX_S+J_Q'X_Q,$$

so $X_N'=X_N+cX_Q$. In reduced matrix form,

$$J'=AJ,\qquad X=A^{\mathsf T}X',\qquad A=\begin{pmatrix}1&0&0\\0&1&0\\-\bar c&0&1\end{pmatrix}.$$

Therefore $J'=AMA^{\mathsf T}X'$, and $M'=AMA^{\mathsf T}$ is symmetric because $M$ is. Its changed elements are

$$S_1'=S_1-\bar cS_0,\quad D_1'=D_1-\bar cD_0,\quad S_2'=S_2-2\bar cS_1+\bar c^2S_0.$$

With the old forces, the heat-number element minus the number-heat element is $-\bar cS_0$. It vanishes only if $c=0$ or nothing conducts.

The heat carried at $J_N=0$ and $X_S=0$ should not depend on the reference, and it does not:

$$S_2'-\frac{(S_1-\bar cS_0)^2}{S_0}=S_2-\frac{S_1^2}{S_0}.$$

The choice $c=-\mu$ gives the total energy current. Its number force is $\Delta\mu/T-\mu\Delta T/T^2$, the first-order difference of $\mu/T$. For any $c\ne0$, $J_Q'$ is a re-referenced energy current, not the heat drawn from the lead.

**Levels and chemical potentials moved together.** The integrals contain only $E-\mu$ and $\varepsilon-\mu$, so neither the heat current nor the matrix changes.

**Levels moved at fixed chemical potential.** A gate voltage does this. The moments and the physical heat current change, but the same moment still fills both cross positions. Reciprocity holds with the ordinary forces.

## An InP dot at 1 K

Take an InP dot of radius 10 nm in a field of 4 T, with rough material values: $g$ factor 1.2, effective mass $0.08m_e$ and relative permittivity 12.5. These are bulk-like values; confinement tends to raise the $g$ factor, and a value near 1.4 would widen the splitting below to about 0.32 meV, so the digits that follow belong to the chosen inputs. The chosen mean level is 0.30 meV above $\mu$, and $\Gamma_L=\Gamma_R=1$ µeV. The Zeeman splitting is 0.278 meV, so the levels lie at $0.300\mp0.139=0.161$ and $0.439$ meV. With $k_BT=0.0862$ meV, $e=1.869$ and $5.093$, and $g=0.0116$.

For the low level $w(1.869)=0.1158$, so the hand estimate is

$$M_0\simeq\pi(0.0116)(0.1158)=4.22\times10^{-3},$$

in agreement with the quadrature. For the high level, 3.2% of $M_0$ lies outside this estimate. The cause is the Lorentzian tail at energies where the leads are thermally active. Expanding $1/(x-e)^2$ about $x=0$ and using $\int x^2w\,dx=\pi^2/3$, its contribution is roughly $(g^2/e^2)(1+\pi^2/e^2)\simeq7\times10^{-6}$, or 3% of $M_0=2.28\times10^{-4}$. The next term of this asymptotic expansion would add about a quarter, so the estimate confirms the size of the excess, not its digits.

The sums are $S_0=4.448\times10^{-3}$, $S_1=8.959\times10^{-3}$ and $S_2=2.039\times10^{-2}$. The thermopower follows from setting $J_N=0$ with $X_S=0$: $\Delta\mu=-k_B(S_1/S_0)\Delta T$. For electrons $\Delta\mu=-e_0\Delta V$, with $e_0$ the elementary charge. Defining the thermopower as $-\Delta V/\Delta T$ gives

$$-\frac{k_B}{e_0}\frac{S_1}{S_0}=-86.17\times2.0142=-173.6\ \text{µV/K}.$$

At $\Delta T=0$ each carrier takes 0.1736 meV of heat on average, which is $T$ times the size of the thermopower, times $e_0$. After the reference shift this becomes 0.0736 meV, and the relation fails unless the new force is used as well.

Spin enters through $D_0/S_0=0.90$ and $D_1/S_1=0.75$. These are the spin polarisations of the current driven by $\Delta\mu$ alone and by $\Delta T$ alone. The thermal drive weights the higher level more strongly, and so gives the less polarised current here.

Now apply $\Delta\mu=5$ µeV and $\Delta T=10$ mK, with no spin bias:

$$J_N=\frac{S_0\Delta\mu+S_1k_B\Delta T}{h}=7.24\times10^6\ \text{s}^{-1},$$

or 1.16 pA in magnitude. The heat current is

$$J_Q=\frac{k_BT}{h}(S_1\Delta\mu+S_2k_B\Delta T)=208\ \text{aW}.$$

With $c=0.10$ meV, $cJ_N=116$ aW, so $J_Q'=208-116=92$ aW. The entropy production does not change. Before the shift it is $5.80+2.08=7.89$ aW/K. Afterwards $TX_N'=5+1=6$ µeV, and the terms are $6.96+0.92=7.89$ aW/K, where the last digits reflect rounding.

Reciprocity was also tested by differentiating the finite-bias currents numerically, using a separate quadrature. The number-heat and heat-number responses, in units of $10^{-3}$, are:

| Case | Number-heat | Heat-number |
|---|---:|---:|
| Original | 8.959 | 8.959 |
| New reference, new forces | 3.797 | 3.797 |
| New reference, old forces | 8.959 | 3.797 |
| Levels lowered by 0.10 meV | 8.347 | 8.347 |

The asymmetry in the third row is $-5.161\times10^{-3}=-\bar cS_0$.

In the last row, the biases, temperature, field and couplings are held fixed. The physical heat current falls from 208 to 182 aW. The sharp-line estimate shows why $S_1$ falls: the low level's contribution drops from $7.9$ to $5.7\times10^{-3}$ as it carries less heat per electron, while the high level's rises from $1.1$ to $2.7\times10^{-3}$ as it becomes thermally accessible. The loss is larger than the gain. $S_2$ falls as well, from $20.4$ to $14.7\times10^{-3}$, and this causes the larger part of the drop in heat current.

## How far the numbers can be trusted

The assumption most plainly broken in a real dot of this size is that electrons do not repel. The charging energy, estimated as $e_0^2/(4\pi\epsilon_0\epsilon_rR)$, is 11.5 meV, or 134 $k_BT$; the Coulomb integral for two electrons in the lowest orbital of a hard-walled sphere gives about 21 meV, so the estimate is good only to a factor of about two. The model is still useful here because both levels lie above $\mu$ and the dot is mostly empty.

To estimate the correction, forbid double occupation and treat tunnelling by rate equations. Let $p_0$ and $p_s$ be the probabilities that the dot is empty or holds spin $s$. The current from the left is $(\Gamma_L/\hbar)[f_Lp_0-(1-f_L)p_s]$. For equal couplings and opposite small biases, the probabilities do not change to first order, so the response is proportional to $p_0+p_s=1-p_{\bar s}$, where $\bar s$ is the other spin. Without repulsion this factor is 1.

The occupations are 0.133 and 0.005, giving factors 0.995 for the low level and 0.867 for the high one. Conductance falls by 1.2% and the size of the thermopower by 1.0%. Applying the same factors to $S_1$ and $S_2$ lowers the 208 aW by about 3%. After the gate shift the low level is about one-third occupied, and the 182 aW would fall by roughly 14%. Moving the levels still closer to $\mu$ makes the independent-electron model less reliable.

The calculated heat is electronic. At zero number current and no spin bias, the electronic heat conductance is 0.68 fW/K; this quantity is more sensitive to repulsion than those above, and the blocking factors lower it by about an eighth, to roughly 0.59 fW/K. It is small mainly because the lines are narrow: $S_2$ is 0.020, against $\pi^2/3=3.29$ for each fully open spin channel, or 6.58 for two. The condition $J_N=0$ reduces it further, to $S_2-S_1^2/S_0=2.35\times10^{-3}$. A single sharp level carries a fixed heat per electron, so with no number current it would carry almost no heat; here the two levels permit opposite flows at different energies. One fully open phonon mode would conduct 946 fW/K, about 1400 times more. A measurement of total heat would therefore need to separate or suppress the lattice contribution.

Other effects are smaller at these settings. A hard-walled sphere has its next orbital 49 meV higher, far above $k_BT$. The cyclotron energy, 5.8 meV, is well below that spacing, and the orbital shift it causes is taken into the chosen mean level. At full bias the number current differs from the linear result by 0.002%. The heat leaving the left lead is 1.4% lower, which matches the neglected term $-\Delta\mu J_N/2=-2.9$ aW.

Warming the dot above 1 K weakens the spin selectivity of the current driven by $\Delta\mu$. The Zeeman splitting is 3.2 $k_BT$ at 1 K but 0.011 $k_BT$ at 300 K, where the two levels would respond almost equally to $\Delta\mu$. The numbers describe a cryogenic model device, not a measured one; spin flips and inelastic scattering are left out and have not been sized. The full numerical output follows.

## Computed results

```
Inputs: T = 1.0 K, B = 4.0 T, g factor = 1.2
Inputs: mass = 0.08 m_e, permittivity = 12.5, radius = 10 nm
Inputs: mean level = 0.30 meV, Gamma_L = Gamma_R = 1.0 ueV
Inputs: dT = 10 mK, dmu = 5 ueV, shift c = 0.10 meV
Thermal energy kB T = 0.08617 meV; Zeeman splitting = 0.2778 meV
Levels low, high = 0.1611, 0.4389 meV
Reduced levels low, high = 1.8692, 5.0935
Reduced half-width g = 0.01160; reduced shift = 1.1605
Final panels low, high = 28, 27 (tolerance 1e-11)
Moments low: M0, M1, M2 = 4.219614e-03, 7.827275e-03, 1.465263e-02
Moments high: M0, M1, M2 = 2.282162e-04, 1.131582e-03, 5.741279e-03
Sums: S0, S1, S2 = 4.447830e-03, 8.958857e-03, 2.039391e-02
Differences: D0, D1 = 3.991398e-03, 6.695694e-03
Shifted sums: S1', S2' = 3.797365e-03, 5.590931e-03
Shifted spin-heat element: D1' = 2.063869e-03
M0 share outside narrow-line estimate: low -0.03 %, high 3.16 %
Worst scaled quadrature error, closed-form test = 2.7e-11
Stress test tolerance = 1e-08; narrow line missed without edges: 20 of 20
Stress worst error: with edges 3.3e-14, without 8.0e-06
Worst relative chain-Lorentzian difference = 1.1e-04
Measured number-heat, heat-number = 8.958857e-03, 8.958857e-03
Same after shift, new forces = 3.797365e-03, 3.797365e-03
Same after shift, old forces = 8.958857e-03, 3.797365e-03
Same after gate shift = 8.347488e-03, 8.347488e-03
Old-force asymmetry = -5.161493e-03; -c*S0 = -5.161493e-03
Conductance = 0.1723 uS; thermopower = -173.57 uV/K
Heat per carrier at dT=0: 0.17357 meV; shifted 0.07357 meV
Number current = 7.24413e+06 1/s; magnitude of charge current = 1.1606 pA
Spin-difference number current = 6.22073e+06 1/s
Heat current, c = 0: 208.210 aW
Energy current counted from mu + c: 92.147 aW
Heat current, levels lowered by c: 181.651 aW
Entropy production: original 7.8853, shifted 7.8853 aW/K
Entropy production at full bias = 7.8854 aW/K
Full-bias minus linear: number -0.002 %, left heat -1.393 %
Electronic heat conductance at zero current = 0.6757 fW/K
One open phonon mode = 946.4 fW/K; ratio = 1401
Charging energy = 11.52 meV = 134 kB T
Blocked-dot occupations low, high = 0.1329, 0.0053
Blocking factors low, high = 0.9947, 0.8671
Blocking changes conductance by -1.18 %, thermopower by -0.97 %
Orbital spacing = 49.2 meV; cyclotron energy = 5.79 meV
Zeeman splitting over kB T: 3.224 at 1 K, 0.0107 at 300 K
```
